# Lang-Firsov transformation and phonon sidebands of the Hubbard-Holstein atom

An electron that sits on a deformable site pushes the site out of shape, and the deformation in turn changes the cost of adding a second electron. The smallest model with both effects is one orbital coupled to one harmonic oscillator,

$$H=\varepsilon n+U n_\uparrow n_\downarrow+\omega_0 b^\dagger b+g\,n\,(b+b^\dagger),\qquad n=n_\uparrow+n_\downarrow .$$

Here $n_\sigma=c_\sigma^\dagger c_\sigma$, where $c_\sigma$ removes an electron of spin $\sigma$, and $b$ removes a phonon, with $[b,b^\dagger]=1$. Phonon operators commute with electron operators. We set $\hbar=1$, omit the zero-point energy $\omega_0/2$, and measure $\varepsilon$ from the chemical potential. The parameters $U$, $\omega_0$ and $g$ are positive.

The numerical example uses the round values $U=1$ eV and $\omega_0=0.2$ eV with two couplings, $g=0.24$ eV and $g=0.36$ eV. Its numbers come from a diagonalization of the untransformed $H$ with 70 phonon states, which serves as a check on the formulas; the weights for one initial phonon in part (g) come instead from a numerical integration of displaced oscillator wave functions.

## (a) A displacement that depends on the charge

**Question.** Let $S=\lambda n(b^\dagger-b)$ with a real number $\lambda$ that is still free. Show that $e^S$ is unitary, and find $e^Sbe^{-S}$ and $e^Sc_\sigma e^{-S}$.

**Solution.** The operator $n$ is Hermitian and commutes with $b$ and $b^\dagger$, so

$$S^\dagger=\lambda n(b-b^\dagger)=-S .$$

Hence $(e^S)^\dagger=e^{-S}$, which is the inverse of $e^S$, and $e^S$ is unitary.

For the phonon operator, define $F(s)=e^{sS}be^{-sS}$. Its derivative is

$$F'(s)=e^{sS}[S,b]e^{-sS},\qquad [S,b]=\lambda n[b^\dagger,b]=-\lambda n .$$

Since $n$ commutes with $S$, the exponentials cancel and $F'(s)=-\lambda n$. Integration from $F(0)=b$ to $s=1$ gives

$$e^Sbe^{-S}=b-\lambda n,\qquad e^Sb^\dagger e^{-S}=b^\dagger-\lambda n .$$

The second relation is the Hermitian conjugate of the first.

For the electron operator, write $S=nB$ with $B=\lambda(b^\dagger-b)$. Because $c_\sigma$ lowers the charge by one, $nc_\sigma=c_\sigma(n-1)$, that is, $[n,c_\sigma]=-c_\sigma$. With $G(s)=e^{sS}c_\sigma e^{-sS}$,

$$G'(s)=e^{sS}[nB,c_\sigma]e^{-sS}=-e^{sS}c_\sigma B\,e^{-sS}=-G(s)B .$$

The last step holds because $B$ commutes with $S$. The solution with $G(0)=c_\sigma$ is $G(s)=c_\sigma e^{-sB}$, so

$$e^Sc_\sigma e^{-S}=c_\sigma X,\qquad X=e^{-\lambda(b^\dagger-b)},\qquad e^Sc_\sigma^\dagger e^{-S}=c_\sigma^\dagger X^\dagger .$$

The transformation moves the oscillator by an amount proportional to the charge. An operator that changes the charge must therefore also carry a displacement of the oscillator, and this is the role of $X$.

## (b) The effective interaction

**Question.** Choose $\lambda$ so that the transformed Hamiltonian $\tilde H=e^SHe^{-S}$ contains no electron-phonon coupling. What are the level energy and the interaction in $\tilde H$? At which coupling does the interaction change sign? Does it matter if the oscillator couples to $n-1$ instead of $n$?

**Solution.** Both $n$ and $n_\uparrow n_\downarrow$ commute with $S$ and are unchanged. The other terms become

$$\omega_0(b^\dagger-\lambda n)(b-\lambda n)+g n(b+b^\dagger-2\lambda n)$$

$$=\omega_0b^\dagger b+(g-\omega_0\lambda)\,n(b+b^\dagger)+(\omega_0\lambda^2-2g\lambda)\,n^2 .$$

The linear coupling vanishes for

$$\lambda=\frac{g}{\omega_0},$$

and the coefficient of $n^2$ is then $g^2/\omega_0-2g^2/\omega_0=-g^2/\omega_0$. A fermion occupation obeys $n_\sigma^2=n_\sigma$, so

$$n^2=n_\uparrow^2+n_\downarrow^2+2n_\uparrow n_\downarrow=n+2n_\uparrow n_\downarrow .$$

The term $-(g^2/\omega_0)n^2$ thus lowers the level once and the interaction twice:

$$\tilde H=\varepsilon_{\rm eff}\,n+U_{\rm eff}\,n_\uparrow n_\downarrow+\omega_0b^\dagger b,$$

$$\varepsilon_{\rm eff}=\varepsilon-\frac{g^2}{\omega_0},\qquad U_{\rm eff}=U-\frac{2g^2}{\omega_0}.$$

No approximation has been made. The decoupling relies on the fact that $n$ commutes with $H$.

The effective interaction vanishes at $g_c=\sqrt{U\omega_0/2}$. In the example this is $\sqrt{0.1}$ eV $=0.316$ eV, so the two chosen couplings lie on opposite sides:

- For $g=0.24$ eV, $g^2/\omega_0=0.0576/0.2=0.288$ eV and $U_{\rm eff}=1-0.576=0.424$ eV.
- For $g=0.36$ eV, $g^2/\omega_0=0.1296/0.2=0.648$ eV and $U_{\rm eff}=1-1.296=-0.296$ eV.

If the coupling is $g(n-1)(b+b^\dagger)$, the same calculation with $n-1$ in place of $n$ in $S$ produces

$$-\frac{g^2}{\omega_0}(n-1)^2=-\frac{g^2}{\omega_0}\left(2n_\uparrow n_\downarrow-n+1\right).$$

The level is now shifted up by $g^2/\omega_0$ and there is a constant, but $U_{\rm eff}$ is the same. The choice of reference charge affects the level position and not the effective interaction.

## (c) What the effective interaction measures

**Question.** Find the eigenstates and energies of the original $H$, and the mean displacement $\langle b\rangle$ in the lowest state of each charge. Which energy difference equals $U_{\rm eff}$?

**Solution.** Let $|N,m\rangle$ be a state with $N$ electrons and $m$ phonons; for $N=1$ there is one such state for each spin. It is an eigenstate of $\tilde H$ with energy

$$E(N,m)=\varepsilon_{\rm eff}N+U_{\rm eff}\,\delta_{N,2}+m\omega_0 .$$

From $\tilde H=e^SHe^{-S}$ follows $He^{-S}=e^{-S}\tilde H$. Therefore $e^{-S}|N,m\rangle$ is an eigenstate of $H$ with the same energy. In the lowest state of charge $N$,

$$\langle b\rangle=\langle N,0|e^Sbe^{-S}|N,0\rangle=\langle N,0|(b-\lambda n)|N,0\rangle=-\lambda N .$$

Each electron shifts the equilibrium position by the same amount. With $E(N)\equiv E(N,0)$,

$$E(2)+E(0)-2E(1)=(2\varepsilon_{\rm eff}+U_{\rm eff})+0-2\varepsilon_{\rm eff}=U_{\rm eff}.$$

So $U_{\rm eff}$ is the cost of turning two singly occupied atoms into one empty and one doubly occupied atom, with every oscillator relaxed. The relaxation energy is $N^2g^2/\omega_0$. A doubly occupied atom gains $4g^2/\omega_0$, while two singly occupied atoms gain $2g^2/\omega_0$ together. The difference, $2g^2/\omega_0$, is the phonon-induced attraction.

## (d) Weights of the phonon sidebands

**Question.** The atom is in the relaxed state of charge $N$, and one electron is suddenly added or removed. With what relative weight is the final oscillator left with $m$ phonons, counted about its new equilibrium?

**Solution.** For addition, the initial state is $e^{-S}|N,0\rangle$ and the final state is $e^{-S}|N+1,m\rangle$. The matrix element is

$$\langle N+1,m|e^Sc_\sigma^\dagger e^{-S}|N,0\rangle=\langle N+1|c_\sigma^\dagger|N\rangle\,\langle m|X^\dagger|0\rangle .$$

The electronic factor does not depend on $m$, so the relative weights are $|\langle m|X^\dagger|0\rangle|^2$. For removal, $X$ replaces $X^\dagger$. The two differ by $\lambda\to-\lambda$, and it is enough to treat $X$.

Let $a_m=\langle m|X|0\rangle$. Since $X=e^{-B}$, the argument of part (a) with $n$ replaced by the number 1 gives $X^\dagger bX=e^Bbe^{-B}=b-\lambda$, or $bX=X(b-\lambda)$. Acting on the phonon vacuum,

$$bX|0\rangle=X(b-\lambda)|0\rangle=-\lambda X|0\rangle .$$

Take the product with $\langle m|$ and use $\langle m|b=\sqrt{m+1}\,\langle m+1|$:

$$\sqrt{m+1}\,a_{m+1}=-\lambda a_m\quad\Rightarrow\quad a_m=a_0\frac{(-\lambda)^m}{\sqrt{m!}} .$$

Because $X$ is unitary, $X|0\rangle$ has norm one:

$$1=\sum_{m=0}^\infty|a_m|^2=|a_0|^2\sum_{m=0}^\infty\frac{\lambda^{2m}}{m!}=|a_0|^2e^{\lambda^2}.$$

With $\alpha=\lambda^2=g^2/\omega_0^2$, the weights are

$$P_m=|a_m|^2=e^{-\alpha}\frac{\alpha^m}{m!},\qquad P_0=e^{-g^2/\omega_0^2}.$$

They depend on $\lambda^2$, so addition and removal have the same distribution. The Franck-Condon factor $P_0$ is a squared overlap; the overlap itself has magnitude $e^{-\alpha/2}$.

The mean number of phonons created is

$$\sum_m mP_m=e^{-\alpha}\alpha\sum_{m\ge1}\frac{\alpha^{m-1}}{(m-1)!}=\alpha .$$

The ratio $P_m/P_{m-1}=\alpha/m$ shows that the weights grow as long as $m<\alpha$. For $\alpha<1$ the zero-phonon line is therefore the strongest. In the example $\lambda=1.2$ gives $\alpha=1.44$, and $\lambda=1.8$ gives $\alpha=3.24$. The weights found by diagonalization are

| $m$ | $\alpha=1.44$ | $\alpha=3.24$ |
|---|---|---|
| 0 | 0.237 | 0.039 |
| 1 | 0.341 | 0.127 |
| 2 | 0.246 | 0.206 |
| 3 | 0.118 | 0.222 |
| 4 | 0.042 | 0.180 |

The maxima are at $m=1$ and $m=3$, the largest integers below $\alpha$, as the ratio requires.

## (e) The spectral function at half filling

**Question.** Choose $\varepsilon$ so that the empty and the doubly occupied atom have equal relaxed energies. Find the spectral function $A_\sigma(\omega)$ for $T\to0$, for either sign of $U_{\rm eff}\neq0$.

**Solution.** The condition $E(2)=E(0)$ means $2\varepsilon_{\rm eff}+U_{\rm eff}=0$, so

$$\varepsilon_{\rm eff}=-\frac{U_{\rm eff}}2,\qquad \varepsilon=-\frac{U_{\rm eff}}2+\frac{g^2}{\omega_0}=-\frac U2+\frac{2g^2}{\omega_0}.$$

This gives $\varepsilon=0.076$ eV for the weaker and $0.796$ eV for the stronger coupling. The relaxed energies are $E(0)=E(2)=0$ and $E(1)=-U_{\rm eff}/2$.

The spectral function is the average over the degenerate ground states $|i\rangle$ of

$$\sum_f|\langle f|c_\sigma^\dagger|i\rangle|^2\,\delta(\omega-E_f+E_i)+\sum_f|\langle f|c_\sigma|i\rangle|^2\,\delta(\omega+E_f-E_i).$$

The limit $T\to0$ means that $k_BT$ is small compared with both $\omega_0$ and the electronic excitation energy $|U_{\rm eff}|/2$.

*Repulsive case, $U_{\rm eff}>0$.* The ground states are the two singly occupied ones, each with probability $1/2$. An electron of spin $\sigma$ can be added if the present electron has spin $-\sigma$, and removed if it has spin $\sigma$. Each process has total weight $1/2$. In both cases the final energy exceeds the initial one by

$$E_f-E_i=0-\left(-\frac{U_{\rm eff}}2\right)+m\omega_0=\frac{U_{\rm eff}}2+m\omega_0 .$$

*Attractive case, $U_{\rm eff}<0$.* The ground states are the empty and the doubly occupied atom, each with probability $1/2$. Addition is possible from the first and removal from the second, again with total weight $1/2$ each. The final charge is one in both cases, and

$$E_f-E_i=-\frac{U_{\rm eff}}2+m\omega_0=\frac{|U_{\rm eff}|}2+m\omega_0 .$$

Both cases are covered by

$$A_\sigma(\omega)=\frac12\sum_{m=0}^\infty P_m\left[\delta\!\left(\omega-\frac{|U_{\rm eff}|}2-m\omega_0\right)+\delta\!\left(\omega+\frac{|U_{\rm eff}|}2+m\omega_0\right)\right].$$

Its integral is one because the $P_m$ sum to one. Phonon creation moves addition lines up and removal lines down, away from the chemical potential.

For $g=0.24$ eV the first addition lines are at $0.212$, $0.412$ and $0.612$ eV, with weights $0.118$, $0.171$ and $0.123$ in $A_\sigma$. These are half the relative weights of part (d). For $g=0.36$ eV the series starts at $0.148$ eV with weight $0.020$.

At the symmetric point the line positions do not reveal the sign of $U_{\rm eff}$. The ground states do: their mean double occupancy is $0$ in the repulsive and $0.5$ in the attractive example. An uncorrelated half-filled atom would have $1/4$.

## (f) Band edges and band centres

**Question.** How far apart are the two zero-phonon lines, and how far apart are the centroids of the addition and removal bands? Explain the difference.

**Solution.** The zero-phonon lines are at $\pm|U_{\rm eff}|/2$, a distance $|U_{\rm eff}|$ apart. The centroid of the addition band is

$$\sum_mP_m\left(\frac{|U_{\rm eff}|}2+m\omega_0\right)=\frac{|U_{\rm eff}|}2+\alpha\omega_0=\frac{|U_{\rm eff}|}2+\frac{g^2}{\omega_0},$$

and the removal band is its mirror image. The distance of the centroids is therefore

$$D=|U_{\rm eff}|+\frac{2g^2}{\omega_0}=\begin{cases}U,&U_{\rm eff}>0,\\[2pt] 4g^2/\omega_0-U,&U_{\rm eff}<0.\end{cases}$$

In the repulsive case the centroids keep the bare separation $U$, although the edges have moved together. The reason is that $c_\sigma^\dagger$ and $c_\sigma$ do not act on the oscillator. The mean energy after the sudden change is evaluated in the old oscillator state. For one electron, $\langle b+b^\dagger\rangle=-2\lambda$, and the mean energy needed to add a second is

$$\varepsilon+U+g(-2\lambda)=\varepsilon+U-\frac{2g^2}{\omega_0}=\frac U2 .$$

Removing the electron instead gives a centroid at $\varepsilon-2g^2/\omega_0=-U/2$. The oscillator contributes to the difference of the two centroids nothing but a common shift, which cancels.

In the attractive case the two processes start from different oscillator positions. Addition to the empty atom starts at $\langle b+b^\dagger\rangle=0$ and costs $\varepsilon$ on average. Removal from the doubly occupied atom starts at $-4\lambda$ and has its centroid at $\varepsilon+U-4g^2/\omega_0$. The difference is $4g^2/\omega_0-U$, as above.

The diagonalization gives the following distances:

- For $g=0.24$ eV, the edges are $0.424$ eV apart and the centroids $1.000$ eV apart.
- For $g=0.36$ eV, the edges are $0.296$ eV apart and the centroids $1.592$ eV apart, which agrees with $4(0.648)-1$.

A symmetric broadening with a finite first moment, such as a Gaussian, leaves the centroids of the addition and removal bands in place. A Lorentzian line has no finite first moment, and a centroid taken over the positive frequencies then grows with the cutoff. If the standard deviation of Gaussian lines exceeds $\omega_0$ but stays small compared with $D$, the sidebands merge into two separate bands whose centroids are $D$ apart, whereas the lowest charge excitations are set by $|U_{\rm eff}|$.

**Fast and slow oscillators.** Keep the relaxation energy $E_p=g^2/\omega_0$ fixed and vary $\omega_0$. Then $\alpha=E_p/\omega_0$.

For $\omega_0\to\infty$, $\alpha\to0$ and $P_0\to1$. The low-energy spectrum becomes that of a Hubbard atom with interaction $U_{\rm eff}$. The sidebands have a vanishing weight of about $\alpha$, but they lie about $\omega_0$ away, and the product $\alpha\omega_0=E_p$ keeps the centroid in place.

For $\omega_0\to0$, with the temperature kept so low that $\alpha^2e^{-\omega_0/k_BT}\ll1$ (for large $\alpha$ a stronger condition than $k_BT\ll\omega_0$, see part (g)), $\alpha\to\infty$ and the zero-phonon line loses its weight as $e^{-E_p/\omega_0}$. The same summation as for the mean gives $\sum_mm(m-1)P_m=\alpha^2$, so the variance of $m$ is $\alpha^2+\alpha-\alpha^2=\alpha$. Each band has the energy width $\omega_0\sqrt\alpha=g=\sqrt{E_p\omega_0}$, which tends to zero. The weight gathers at the centroids, and for $U_{\rm eff}>0$ the spectrum looks like that of an atom with the bare $U$.

## (g) Where the Poisson law with exponent $\alpha$ stops

**Question.** Find the zero-phonon weight when two electrons are added at once to the empty atom. Then find the weights for one added electron when one phonon is present initially and the final state has zero or one phonon. What happens to the transformation when the atom is connected to other sites?

**Solution.** *Pairs.* The transformed pair operator is

$$e^Sc_\uparrow^\dagger c_\downarrow^\dagger e^{-S}=c_\uparrow^\dagger X^\dagger c_\downarrow^\dagger X^\dagger=c_\uparrow^\dagger c_\downarrow^\dagger(X^\dagger)^2 .$$

Since $(X^\dagger)^2=e^{2\lambda(b^\dagger-b)}$, the displacement is doubled. The result of part (d) holds with $\lambda\to2\lambda$, and the zero-phonon weight is $e^{-4\alpha}$. It is $3.2\times10^{-3}$ for $g=0.24$ eV and $2.4\times10^{-6}$ for $g=0.36$ eV, against $0.237$ and $0.039$ for one electron. Pairs are favoured when $U_{\rm eff}<0$, that is when $\alpha>U/(2\omega_0)$, and the zero-phonon pair weight is then below $e^{-2U/\omega_0}$. This forces it to be very small when $\omega_0$ is small compared with $U$, as in the example. For a fast oscillator, $U_{\rm eff}$ can be negative while $\alpha$ is small, and the weight then stays close to one.

*One initial phonon.* From $bX=X(b-\lambda)$ we have $Xb=(b+\lambda)X$. The same relation holds for $b^\dagger$, because $b^\dagger-b$ shifts both operators by the same real number: $Xb^\dagger=(b^\dagger+\lambda)X$. With $|1\rangle=b^\dagger|0\rangle$,

$$\langle0|X|1\rangle=\langle0|(b^\dagger+\lambda)X|0\rangle=\lambda a_0,$$

$$\langle1|X|1\rangle=\langle1|(b^\dagger+\lambda)X|0\rangle=a_0+\lambda a_1=(1-\lambda^2)a_0 .$$

Here $\langle0|b^\dagger=0$, $\langle1|b^\dagger=\langle0|$ and $a_1=-\lambda a_0$ were used. The weights are

$$|\langle0|X|1\rangle|^2=\alpha e^{-\alpha},\qquad|\langle1|X|1\rangle|^2=(1-\alpha)^2e^{-\alpha}.$$

Replacing $X$ by $X^\dagger$ leaves them unchanged. For $\alpha=1.44$ they are $0.341$ and $0.046$.

In the first process the added electron absorbs the phonon, and the line lies $\omega_0$ below the zero-phonon addition line. The Poisson series has no line there. At finite temperature the initial states with phonons are mixed in with their Boltzmann weights, so the Poisson law requires $k_BT\ll\omega_0$. For large $\alpha$ the zero-phonon line needs more: relative to $e^{-\alpha}$, the one-phonon initial state adds $(1-\alpha)^2e^{-\omega_0/k_BT}$ to it, and this must be small. The operator result for $U_{\rm eff}$ is independent of temperature.

*Connection to other sites.* Let the atom exchange electrons with an orbital $d_\sigma$ that has no oscillator, through $V\sum_\sigma(d_\sigma^\dagger c_\sigma+c_\sigma^\dagger d_\sigma)$. The transformation turns this into

$$V\sum_\sigma\left(d_\sigma^\dagger c_\sigma X+c_\sigma^\dagger d_\sigma X^\dagger\right).$$

The charge $n$ is no longer conserved, and the phonons reappear in the hopping. Replacing $X$ by its vacuum average $a_0$, of magnitude $e^{-\alpha/2}$, would give a reduced hopping and an electronic model with interaction $U_{\rm eff}$. That replacement drops all processes in which hopping creates or absorbs phonons. It is an approximation for the connected atom, whereas the decoupling of the isolated atom needs none.

## Values computed for the example and the checks

```
U = 1.000 eV, w0 = 0.200 eV, phonon states kept = 70
coupling where U_eff = 0: g_c = 0.3162 eV
--- repulsive case: g = 0.240 eV, eps = 0.076 eV
lambda = 1.200, alpha = 1.4400 (dimensionless)
g^2/w0 = 0.2880 eV, eps_eff = -0.2120 eV
relaxed E(0), E(1), E(2) = 0.0000, -0.2120, 0.0000 eV
U_eff from these energies = 0.4240 eV
<b> for charge 0, 1, 2 = 0.000, -1.200, -2.400
mean double occupancy of ground states = 0.000
zero-phonon factor: one electron 0.23693, pair 3.1511e-03
m, addition line (eV), weight in A_sigma, relative weight
0  0.2120  0.11846  0.23693
1  0.4120  0.17059  0.34118
2  0.6120  0.12282  0.24565
3  0.8120  0.05896  0.11791
4  1.0120  0.02122  0.04245
5  1.2120  0.00611  0.01222
6  1.4120  0.00147  0.00293
relative weight of lines m = 0 to 6: 0.99927
distance of zero-phonon lines = 0.4240 eV
band centroids = -0.5000, 0.5000 eV
distance of centroids = 1.0000 eV
mean number of phonons created = 1.4400
one initial phonon: weight 1->1 0.04587, 1->0 0.34118
--- attractive case: g = 0.360 eV, eps = 0.796 eV
lambda = 1.800, alpha = 3.2400 (dimensionless)
g^2/w0 = 0.6480 eV, eps_eff = 0.1480 eV
relaxed E(0), E(1), E(2) = 0.0000, 0.1480, 0.0000 eV
U_eff from these energies = -0.2960 eV
<b> for charge 0, 1, 2 = 0.000, -1.800, -3.600
mean double occupancy of ground states = 0.500
zero-phonon factor: one electron 0.03916, pair 2.3526e-06
m, addition line (eV), weight in A_sigma, relative weight
0  0.1480  0.01958  0.03916
1  0.3480  0.06345  0.12689
2  0.5480  0.10278  0.20556
3  0.7480  0.11100  0.22201
4  0.9480  0.08991  0.17983
5  1.1480  0.05826  0.11653
6  1.3480  0.03146  0.06293
relative weight of lines m = 0 to 6: 0.95291
distance of zero-phonon lines = 0.2960 eV
band centroids = -0.7960, 0.7960 eV
distance of centroids = 1.5920 eV
mean number of phonons created = 3.2400
one initial phonon: weight 1->1 0.19651, 1->0 0.12689
```
